# Nephelauxetic reduction of Racah's B from a common metal fraction: test program

```python
# Result under test: if all five d-type orbitals of a complex have the same
# metal fraction N, and repulsion integrals with ligand functions are dropped,
# the Racah parameter is B = N**2 * B0 (B0: same metal d functions, N = 1).
# A, B, C: Racah parameters; J, K: Coulomb and exchange integrals;
# Delta: octahedral splitting; g[i,j,k,l] = (ij|kl) in hartree.
# Order of d functions: xy, yz, z2, xz, x2-y2.
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy import constants as const
from pyscf import gto, ao2mo

EV = const.physical_constants['Hartree energy in eV'][0]
BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
CM_PER_EV = const.e / (const.h * const.c) / 100
NM_EV = const.h * const.c / const.e * 1e9
XY, YZ, Z2, XZ, X2 = range(5)
T2_SET, E_SET = [XY, YZ, XZ], [Z2, X2]


def shell_table(mol, atom, l):
    """AO indices: one row per radial function, one column per component."""
    loc, rows = mol.ao_loc_nr(), []
    for b in range(mol.nbas):
        if mol.bas_atom(b) == atom and mol.bas_angular(b) == l:
            for c in range(mol.bas_nctr(b)):
                start = loc[b] + c * (2 * l + 1)
                rows.append(list(range(start, start + 2 * l + 1)))
    return np.array(rows)


def transform(g, c):
    return np.einsum('pi,qj,pqrs,rk,sl->ijkl', c, c, g, c, c, optimize=True)


def averaged_ion(mol, n_s, n_p, n_d):
    """Configuration-average Hartree-Fock: closed s, p shells and n_d d electrons."""
    nao = mol.nao_nr()
    kin = mol.intor('int1e_kin')
    h = kin + mol.intor('int1e_nuc')
    s = mol.intor('int1e_ovlp')
    eri = mol.intor('int2e').reshape((nao,) * 4)
    coul = eri.reshape(nao**2, nao**2)
    exch = np.ascontiguousarray(eri.transpose(0, 2, 1, 3)).reshape(nao**2, nao**2)
    tables = [shell_table(mol, 0, l) for l in range(3)]

    def field(d):
        return (coul @ d.ravel() - 0.5 * (exch @ d.ravel())).reshape(nao, nao)

    def lowest(fock, l, count):
        ix = np.ix_(tables[l][:, 0], tables[l][:, 0])
        return eigh(fock[ix], s[ix])[1][:, :count]

    def density(vec, l, occupation):
        d = np.zeros((nao, nao))
        for m in range(2 * l + 1):
            ix = np.ix_(tables[l][:, m], tables[l][:, m])
            d[ix] += occupation * vec @ vec.T
        return d

    # factor that turns the smeared d-d energy into that of n(n-1)/2 real pairs
    pair = (n_d - 1) / (0.9 * n_d) if n_d else 0.0
    core, open_d = np.zeros((nao, nao)), np.zeros((nao, nao))
    converged = False
    for _ in range(400):
        g_core, g_d = field(core), field(open_d)
        f_core, f_d = h + g_core + g_d, h + g_core + pair * g_d
        vs, vp = lowest(f_core, 0, n_s), lowest(f_core, 1, n_p)
        vd = lowest(f_d, 2, 1)
        new_core = density(vs, 0, 2.0) + density(vp, 1, 2.0)
        new_d = density(vd, 2, n_d / 5)
        change = max(abs(new_core - core).max(), abs(new_d - open_d).max())
        if change < 1e-8:
            converged = True
            break
        core, open_d = 0.5 * (core + new_core), 0.5 * (open_d + new_d)
    assert converged
    g_core, g_d = field(core), field(open_d)
    total = core + open_d
    energy = (np.sum(total * h) + 0.5 * np.sum(core * g_core)
              + np.sum(open_d * g_core) + 0.5 * pair * np.sum(open_d * g_d))
    virial = -(energy - np.sum(total * kin)) / np.sum(total * kin)
    c = np.zeros((nao, 5))
    for m in range(5):
        c[tables[2][:, m], m] = vd[:, 0]
    g = transform(eri, c) if n_d else None
    return {'g': g, 'd': vd[:, 0], 'p': vp[:, -1], 'virial': virial}


# ---- quartets of d3: three parallel spins in five orbitals ----
lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ann = []
for i in range(5):
    op = np.eye(1)
    for j in range(5):
        op = np.kron(op, sign if j < i else lower if j == i else one)
    ann.append(op)
number = np.diag(sum(a.T @ a for a in ann))
three = np.where(np.isclose(number, 3))[0]


def quartets(g, delta=0.0):
    ham = np.zeros((32, 32))
    for i in E_SET:
        ham += delta * ann[i].T @ ann[i]
    for i, j, k, l in np.argwhere(abs(g) > 1e-13):
        if i != k and j != l:
            ham += 0.5 * g[i, j, k, l] * (ann[i].T @ ann[k].T @ ann[l] @ ann[j])
    return np.linalg.eigvalsh(ham[np.ix_(three, three)])


def b_from_terms(g):
    e = quartets(g)
    assert np.ptp(e[:7]) < 1e-6 and np.ptp(e[7:]) < 1e-6
    return (e[7:].mean() - e[:7].mean()) / 15


def jk(g, i, j):
    return g[i, i, j, j] - g[i, j, i, j]


def b_from_bands(g):
    return (jk(g, X2, XY) - jk(g, Z2, XY)) / 12


def a_from_pairs(g):
    return 0.5 * (g[X2, X2, XY, XY] + g[Z2, Z2, XY, XY]) - g[X2, XY, X2, XY]


# ---- free Cr3+ ion ----
raw = gto.basis.load('def2-tzvp', 'Cr')
d_exponents = sorted({row[0] for b in raw if b[0] == 2 for row in b[1:]}, reverse=True)
d_basis = [[2, [x, 1.0]] for x in d_exponents]
cr = gto.M(atom='Cr 0 0 0', basis={'Cr': [b for b in raw if b[0] < 2] + d_basis},
           charge=3, spin=3, verbose=0)
ion = averaged_ion(cr, 3, 2, 3)
g0 = ion['g']
B0, A0, C0 = b_from_terms(g0), a_from_pairs(g0), g0[X2, XY, X2, XY]
assert abs(ion['virial'] - 2) < 2e-3  # contracted s and p functions limit this

# radial quadrature of the Slater integrals from the same 3d function
r = np.linspace(1e-6, 15, 40001)
points = np.column_stack([0 * r, 0 * r, r])
values = cr.eval_gto('GTOval_sph', points)[:, shell_table(cr, 0, 2)[:, Z2]] @ ion['d']
p2 = r**2 * values**2 * 4 * np.pi / 5
assert abs(trapezoid(p2, r) - 1) < 1e-5
F = {k: 2 * trapezoid(p2 / r**(k + 1) * cumulative_trapezoid(p2 * r**k, r, initial=0), r)
     for k in (0, 2, 4)}
assert abs((F[2] / 49 - 5 * F[4] / 441) / B0 - 1) < 1e-4
assert abs((F[0] - F[4] / 9) / A0 - 1) < 1e-4
assert abs(5 * F[4] / 63 / C0 - 1) < 1e-4
assert abs(b_from_bands(g0) / B0 - 1) < 1e-6
assert abs(g0[Z2, XY, Z2, XY] - (4 * B0 + C0)) < 1e-7
assert abs(g0[X2, X2, XY, XY] - (A0 + 4 * B0 + C0)) < 1e-7

# ---- ten-orbital model: five metal and five ligand functions ----
R_NM = 0.235
v = BOHR_NM / R_NM
w = 1.3 * v


def ten_orbital_tensor(mixed, ligand):
    g = np.zeros((10,) * 4)
    g[:5, :5, :5, :5] = g0
    for i in range(5):
        for k in range(5):
            g[i, i, k + 5, k + 5] += mixed
            g[k + 5, k + 5, i, i] += mixed
            g[i + 5, i + 5, k + 5, k + 5] += ligand
    return g


def orbitals(fractions):
    f = np.asarray(fractions) * np.ones(5)
    a, b = np.diag(np.sqrt(f)), np.diag(np.sqrt(1 - f))
    return np.hstack([np.vstack([a, -b]), np.vstack([b, a])])


bare, constant = ten_orbital_tensor(0, 0), ten_orbital_tensor(v, w)
scan = []
for frac in (0.95, 0.90, 0.80, 0.70):
    for tensor in (bare, constant):
        full = transform(tensor, orbitals(frac))
        b_here = b_from_terms(full[:5, :5, :5, :5])
        assert abs(b_here / (frac**2 * B0) - 1) < 1e-6
        shift = (2 * np.einsum('ijkk->ij', full[:5, :5, 5:, 5:])
                 - np.einsum('ikkj->ij', full[:5, 5:, 5:, :5]))
        assert abs(shift - shift[0, 0] * np.eye(5)).max() < 1e-6
        a_here = a_from_pairs(full[:5, :5, :5, :5])
        extra = 0 if tensor is bare else 2 * frac * (1 - frac) * v + (1 - frac)**2 * w
        assert abs(a_here - frac**2 * A0 - extra) < 1e-7
    scan.append((frac, b_here))

# ---- worked example ----
N, DELTA_EV = 0.80, 1.7
delta = DELTA_EV / EV
g_model = transform(bare, orbitals(N))[:5, :5, :5, :5]
B = b_from_terms(g_model)
bands = {}
for name, g, b in (('free-ion B', g0, B0), ('reduced B', g_model, N**2 * B0)):
    e = quartets(g, delta)
    formula = 0.5 * (3 * delta + 15 * b - np.sqrt((delta - 9 * b)**2 + 144 * b**2))
    assert abs(e[1] - e[0] - delta) < 1e-6
    assert abs(e[4] - e[0] - formula) < 1e-6
    bands[name] = (e[4] - e[0]) * EV
strong = quartets(g0, 100.0)
assert abs((strong[4] - strong[1]) / (12 * B0) - 1) < 1e-3  # residual mixing ~ B/Delta

# ---- neglected effect: unequal fractions ----
N_T, N_E = 0.85, 0.75
fractions = np.zeros(5)
fractions[T2_SET], fractions[E_SET] = N_T, N_E
g_uneq = transform(bare, orbitals(fractions))[:5, :5, :5, :5]
ratio_te = b_from_bands(g_uneq) / B0
ratio_tt = g_uneq[XY, XZ, XY, XZ] / g0[XY, XZ, XY, XZ]
assert abs(ratio_te - N_T * N_E) < 1e-6 and abs(ratio_tt - N_T**2) < 1e-6

# ---- neglected effect: changed d function at the d count of the complex ----
d_count = 3 * N + 10 * (1 - N)
B_relaxed = b_from_terms(averaged_ion(cr, 3, 2, d_count)['g'])
assert B_relaxed < B0

# ---- neglected effect: all integrals with Cl 3p functions restored ----
cl = gto.M(atom='Cl 0 0 0', basis='def2-svp', charge=-1, verbose=0)
cl_3p = averaged_ion(cl, 3, 2, 0)['p']
R_ANG = R_NM * 10
atoms = [['Cr', (0., 0., 0.)]]
for axis in range(3):
    for side in (1, -1):
        atoms.append(['Cl', tuple(side * R_ANG * np.eye(3)[axis])])
p_basis = [b for b in gto.basis.load('def2-svp', 'Cl') if b[0] == 1]
octa = gto.M(atom=atoms, basis={'Cr': d_basis, 'Cl': p_basis},
             charge=-3, spin=3, verbose=0)
s = octa.intor('int1e_ovlp')
metal, p_all = np.zeros((octa.nao_nr(), 5)), np.zeros((octa.nao_nr(), 18))
for m in range(5):
    metal[shell_table(octa, 0, 2)[:, m], m] = ion['d']
for site in range(6):
    for m in range(3):
        p_all[shell_table(octa, site + 1, 1)[:, m], 3 * site + m] = cl_3p
ligand = p_all @ (p_all.T @ s @ metal)
ligand /= np.sqrt(np.diag(ligand.T @ s @ ligand))
assert abs(metal.T @ s @ metal - np.eye(5)).max() < 1e-7
assert abs(ligand.T @ s @ ligand - np.eye(5)).max() < 1e-7
overlap = np.diag(metal.T @ s @ ligand)
mo, mulliken = np.zeros_like(metal), np.zeros(5)
for i in range(5):
    val, vec = np.linalg.eigh(np.array([[1, overlap[i]], [overlap[i], 1]]))
    cd, cx = vec @ np.diag(val**-0.5) @ vec.T @ np.array([np.sqrt(N), -np.sqrt(1 - N)])
    mo[:, i] = cd * metal[:, i] + cx * ligand[:, i]
    mulliken[i] = cd**2 + cd * cx * overlap[i]
assert abs(mo.T @ s @ mo - np.eye(5)).max() < 1e-7
eri8 = octa.intor('int2e', aosym='s8')
g_all = ao2mo.incore.full(eri8, mo, compact=False).reshape((5,) * 4)
sums = [sum(jk(g_all, t, e) for t in T2_SET) for e in E_SET]
assert abs(sums[0] - sums[1]) < 1e-6  # cubic symmetry of the e pair
B_all, A_all = b_from_bands(g_all), a_from_pairs(g_all)


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print('Free Cr3+, configuration-average Hartree-Fock')
show('virial ratio -V/T', ion['virial'], '', 5)
for k in (0, 2, 4):
    show(f'Slater integral F{k}', F[k] * EV, 'eV')
show('A0', A0 * EV, 'eV')
show('B0', B0 * EV, 'eV', 5)
show('B0 converted', B0 * EV * CM_PER_EV, 'cm^-1', 1)
show('C0', C0 * EV, 'eV')
show('4P - 4F gap, 15 B0', 15 * B0 * EV, 'eV')
print('Law tested by diagonalisation')
for frac, b_here in scan:
    print(f'N = {frac:.2f}: B/B0 = {b_here / B0:.4f}')
print('Model complex')
show('metal fraction N', N, '', 2)
show('B', B * EV, 'eV', 5)
show('B converted', B * EV * CM_PER_EV, 'cm^-1', 1)
show('12 B0', 12 * B0 * EV, 'eV')
show('12 B', 12 * B * EV, 'eV')
show('Delta = first band 4T2', DELTA_EV, 'eV', 2)
show('first band wavelength', NM_EV / DELTA_EV, 'nm', 1)
for name, energy in bands.items():
    show(f'second band 4T1, {name}', energy, 'eV')
    show(f'second band wavelength, {name}', NM_EV / energy, 'nm', 1)
print('Neglected effects')
show('t2 fraction', N_T, '', 2)
show('e fraction', N_E, '', 2)
show('t2-e factor', ratio_te)
show('t2-t2 factor', ratio_tt)
show('metal d count in complex', d_count, 'electrons', 2)
show('B of 3d function at that count', B_relaxed * EV, 'eV', 5)
show('its ratio to B0', B_relaxed / B0)
show('N^2 times that ratio', N**2 * B_relaxed / B0)
show('Cr-Cl distance', R_NM, 'nm', 3)
show('point repulsion e^2/(4 pi eps0 R)', v * EV, 'eV', 3)
show('overlap in e (sigma)', overlap[Z2])
show('overlap in t2 (pi)', overlap[XY])
show('Mulliken metal population, e', mulliken[Z2])
show('Mulliken metal population, t2', mulliken[XY])
show('B/B0 from unmixed t2-e separation, all integrals', B_all / B0)
show('A/A0, all integrals', A_all / A0)
show('change of B against N^2 law', 100 * (B_all / (N**2 * B0) - 1), '%', 1)
show('change of A against N^2 law', 100 * (A_all / (N**2 * A0) - 1), '%', 1)
print('done: every assertion held')
```

It prints:

```
Free Cr3+, configuration-average Hartree-Fock
virial ratio -V/T: 1.99974
Slater integral F0: 22.8209 eV
Slater integral F2: 10.8079 eV
Slater integral F4: 6.7748 eV
A0: 22.0682 eV
B0: 0.14376 eV
B0 converted: 1159.5 cm^-1
C0: 0.5377 eV
4P - 4F gap, 15 B0: 2.1564 eV
Law tested by diagonalisation
N = 0.95: B/B0 = 0.9025
N = 0.90: B/B0 = 0.8100
N = 0.80: B/B0 = 0.6400
N = 0.70: B/B0 = 0.4900
Model complex
metal fraction N: 0.80
B: 0.09201 eV
B converted: 742.1 cm^-1
12 B0: 1.7251 eV
12 B: 1.1041 eV
Delta = first band 4T2: 1.70 eV
first band wavelength: 729.3 nm
second band 4T1, free-ion B: 2.7421 eV
second band wavelength, free-ion B: 452.2 nm
second band 4T1, reduced B: 2.5366 eV
second band wavelength, reduced B: 488.8 nm
Neglected effects
t2 fraction: 0.85
e fraction: 0.75
t2-e factor: 0.6375
t2-t2 factor: 0.7225
metal d count in complex: 4.40 electrons
B of 3d function at that count: 0.12314 eV
its ratio to B0: 0.8566
N^2 times that ratio: 0.5482
Cr-Cl distance: 0.235 nm
point repulsion e^2/(4 pi eps0 R): 6.128 eV
overlap in e (sigma): 0.1490
overlap in t2 (pi): 0.0749
Mulliken metal population, e: 0.8034
Mulliken metal population, t2: 0.8008
B/B0 from unmixed t2-e separation, all integrals: 0.7219
A/A0, all integrals: 0.7565
change of B against N^2 law: 12.8 %
change of A against N^2 law: 18.2 %
done: every assertion held
```
